# Updating the Cathode Field During Electron Trapping Under Fowler-Nordheim Injection: a program that tests the result

```python
"""Electron trapping in SiO2 at constant oxide voltage with Fowler-Nordheim (FN)
injection.  Result under test: an exponential midpoint scheme that updates the
cathode field from the trapped charge reproduces the decay of the current,
    J = A Fc^2 exp(-B/Fc),  Fc = V/d - (q/eps) * sum_i s_i (1 - x_i/d),
    ds_i/dt = (sigma J/q)(capacity_i - s_i) - emission_i s_i,
early J = J0/(1+t/tau), late exponential approach to a plateau.
s_i: trapped electrons per cm2 in a thin layer at depth x_i from the cathode.
Units: cm, V/cm, A/cm2, s, eV; SI only inside constants."""
import numpy as np
from scipy import constants as C
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

Q_E = C.e
EPS_OX = 3.9 * C.epsilon_0 / 100            # F/cm
FIELD_PER_SHEET = Q_E / EPS_OX              # V cm
MASS = 0.42 * C.m_e
BARRIER = 3.1                               # eV
D = 14e-7                                   # oxide thickness, cm
F0 = 8e6                                    # initial field, V/cm
V_OX = F0 * D
N_TRAP = 4e12                               # cm^-2
SIGMA = 1e-16                               # cm^2
X_LO, X_HI = 5e-7, 9e-7                     # trap band, cm
LAYERS = 40
X = X_LO + (np.arange(LAYERS) + 0.5) * (X_HI - X_LO) / LAYERS
WEIGHT = 1 - X / D


def wkb_field(energy):
    """Field constant B (V/cm) of a triangular barrier of given height (eV)."""
    return 4*np.sqrt(2*MASS)*(energy*Q_E)**1.5 / (3*C.hbar*Q_E) / 100


def fn_prefactor(barrier):
    return Q_E**3 * (C.m_e/MASS) / (8*np.pi*C.h*barrier*Q_E)


def fn_current(field, barrier=BARRIER):
    return fn_prefactor(barrier)*field**2*np.exp(-wkb_field(barrier)/field)


def emission_exponent(local, depth, distance):
    """WKB exponent from a trap to the oxide band, or to the gate if nearer.
    The field at the trap is used along the whole path.  The true field rises
    towards the gate inside the trap band, so emission is underestimated."""
    left = np.maximum(depth - local*distance, 0.0)
    return (wkb_field(depth) - wkb_field(left)) / local


def emission_rate(local, depth):
    if depth is None:
        return np.zeros(LAYERS)
    attempt = Q_E*local*100 / (2*np.sqrt(2*MASS*depth*Q_E))
    return attempt*np.exp(-emission_exponent(local, depth, D - X))


def fields(sheet):
    cathode = V_OX/D - FIELD_PER_SHEET*np.sum(sheet*WEIGHT)
    local = cathode + FIELD_PER_SHEET*(np.cumsum(sheet) - sheet/2)
    return cathode, local


def relax(sheet, source, dt, capacity, sigma, depth):
    """Exact relaxation of the traps with rates frozen at the charge 'source'."""
    cathode, local = fields(source)
    current = fn_current(cathode)
    capture = sigma*current/Q_E
    total = capture + emission_rate(local, depth)
    target = capacity*capture/total
    return target + (sheet - target)*np.exp(-total*dt), current


def run(times, eta=0.02, n_trap=N_TRAP, sigma=SIGMA, depth=None):
    """Columns: time, current, cathode field, trapped density, fluence, steps."""
    capacity = np.full(LAYERS, n_trap/LAYERS)
    sheet = np.zeros(LAYERS)
    t, fluence, steps, rows = 0.0, 0.0, 0, []
    for t_out in times:
        while t < t_out:
            cathode, local = fields(sheet)
            capture = sigma*fn_current(cathode)/Q_E
            filling = (capture*(capacity - sheet)
                       - emission_rate(local, depth)*sheet)
            field_rate = FIELD_PER_SHEET*np.sum(filling*WEIGHT)
            sensitivity = wkb_field(BARRIER)/cathode**2 + 2/cathode
            dt = eta/(abs(sensitivity*field_rate) + capture)
            t_new = t + dt
            if t_new >= t_out*(1 - 1e-12):
                t_new, dt = t_out, t_out - t
            half, _ = relax(sheet, sheet, dt/2, capacity, sigma, depth)
            sheet, j_mid = relax(sheet, half, dt, capacity, sigma, depth)
            fluence += j_mid*dt
            t = t_new
            steps += 1
        cathode, _ = fields(sheet)
        rows.append([t, fn_current(cathode), cathode, sheet.sum(), fluence, steps])
    return np.array(rows)


# ---- FN formula against the supply integral with the full WKB exponent
def supply_current(field, temperature):
    e = np.linspace(-3.0, BARRIER, 60001)   # eV from the Fermi level
    if temperature == 0:
        supply = np.maximum(-e, 0)
    else:
        kt = C.k*temperature/Q_E
        supply = kt*np.logaddexp(0, -e/kt)
    y = np.exp(-wkb_field(BARRIER - e)/field)*supply
    integral = np.sum((y[1:] + y[:-1])/2)*(e[1] - e[0])*Q_E**2
    return Q_E*C.m_e/(2*np.pi**2*C.hbar**3)*integral/1e4


DELTA_F = FIELD_PER_SHEET*N_TRAP*(1 - (X_LO + X_HI)/(2*D))
F_END = F0 - DELTA_F
J0, J_END = fn_current(F0), fn_current(F_END)
supply_ratio = [fn_current(f)/supply_current(f, 0) for f in (F0, F_END)]
assert all(abs(r - 1) < 0.05 for r in supply_ratio)  # linearised exponent
assert BARRIER/F_END < X_LO                 # traps lie beyond the Fermi-level tunnel exit


# ---- fluence quadrature: u = sigma * fluence / q, no time stepping
def time_of_u(u):
    return Q_E/SIGMA*quad(
        lambda v: 1/fn_current(F0 - DELTA_F*(1 - np.exp(-v))), 0, u,
        epsabs=0, epsrel=1e-10, limit=200)[0]


def exact(t):
    u = brentq(lambda v: time_of_u(v) - t, 0, 30, xtol=1e-12, rtol=1e-12)
    filled = 1 - np.exp(-u)
    return fn_current(F0 - DELTA_F*filled), N_TRAP*filled


TIMES = [1, 10, 30, 100, 300, 1e3, 3e3, 1e4, 3e4, 1e5]
main = run(TIMES)
reference = np.array([exact(t) for t in TIMES])
scheme_error = np.max(np.abs(main[:, 1]/reference[:, 0] - 1))
assert scheme_error < 1e-3
assert np.max(np.abs(main[:, 3]/reference[:, 1] - 1)) < 1e-3
assert np.all(np.diff(main[:, 1]) < 0)
errors = [abs(np.log(run([1e3], eta)[0, 1]/exact(1e3)[0])) for eta in (0.1, 0.05)]
order_ratio = errors[0]/errors[1]
assert 3 < order_ratio < 5                  # second order in the step

# ---- early law, tested with a large reservoir (few traps filled)
beta = wkb_field(BARRIER)/F0**2 + 2/F0
tau = Q_E/(SIGMA*J0*beta*DELTA_F)
reservoir = run([tau, 3*tau], n_trap=100*N_TRAP, sigma=SIGMA/100)[:, 1]/J0
assert abs(reservoir[0]*2 - 1) < 0.02       # curvature of B/F is left over
assert abs(reservoir[1]*4 - 1) < 0.05

# ---- late law
late = run([6e4, 8e4])
excess = late[:, 1]/J_END - 1
late_rate = np.log(excess[0]/excess[1])/2e4
assert abs(late_rate/(SIGMA*J_END/Q_E) - 1) < 0.03

# ---- frozen-field steps shorter than tau always trap too much
frozen, cap = np.zeros(LAYERS), np.full(LAYERS, N_TRAP/LAYERS)
FROZEN_DT = 50.0
assert FROZEN_DT < tau
for k in range(1, 7):
    frozen, _ = relax(frozen, frozen, FROZEN_DT, cap, SIGMA, None)
    assert frozen.sum() > exact(k*FROZEN_DT)[1]

# ---- emission exponent against direct integration, exit at the gate
dist = D - X[-1]
direct = quad(lambda s: 2*np.sqrt(2*MASS*Q_E*(4.9 - 9e6*s))/C.hbar/100, 0, dist)[0]
assert 9e6*dist < 4.9
assert abs(direct/emission_exponent(9e6, 4.9, dist) - 1) < 1e-6

# ---- scheme with emission against a stiff solver and finite-volume Poisson
CELLS = 140
h = D/CELLS
lap = (np.diag(np.full(CELLS, -2.0)) + np.diag(np.ones(CELLS-1), 1)
       + np.diag(np.ones(CELLS-1), -1))/h
lap[0, 0] = lap[-1, -1] = -3/h              # electrodes half a cell away
inverse = np.linalg.inv(lap)
first = int(round(X_LO/h))


def poisson(sheet):
    rhs = np.zeros(CELLS)
    rhs[first:first+LAYERS] = FIELD_PER_SHEET*sheet
    rhs[-1] -= 2*V_OX/h
    phi = inverse @ rhs
    face = np.concatenate(([2*phi[0]/h], np.diff(phi)/h, [2*(V_OX-phi[-1])/h]))
    return face[0], ((face[1:] + face[:-1])/2)[first:first+LAYERS]


def rate_equation(t, f):
    cathode, local = poisson(f*N_TRAP/LAYERS)
    return SIGMA*fn_current(cathode)/Q_E*(1 - f) - emission_rate(local, 4.0)*f


stiff = solve_ivp(rate_equation, (0, 1e4), np.zeros(LAYERS), method="LSODA",
                  rtol=1e-8, atol=1e-10)
f_stiff = stiff.y[:, -1]
with_emission = run([1e4], depth=4.0)[0]
assert stiff.success
assert abs(with_emission[3]/(N_TRAP*f_stiff.mean()) - 1) < 2e-3
assert abs(with_emission[1]/fn_current(poisson(f_stiff*N_TRAP/LAYERS)[0]) - 1) < 2e-3

# ---- discrete charges with images in both electrodes, field at one cathode point
rng = np.random.default_rng(7)
SAMPLES, RADIUS = 3000, 45e-7
counts = rng.poisson(N_TRAP*np.pi*RADIUS**2, SAMPLES)
owner = np.repeat(np.arange(SAMPLES), counts)
r2 = RADIUS**2*rng.random(owner.size)
z = rng.uniform(X_LO, X_HI, owner.size)
kernel = np.zeros(owner.size)
for k in range(-20, 21):
    a = z + 2*k*D
    s2 = r2 + a*a
    kernel += a/(s2*np.sqrt(s2))
lowering = FIELD_PER_SHEET/(2*np.pi)*np.bincount(owner, kernel, SAMPLES)
assert abs(lowering.mean()/DELTA_F - 1) < 0.02      # sampling error about 0.5 %
local_f = F0 - lowering
discrete_factor = fn_current(local_f).mean()/fn_current(local_f.mean())


# ---- image force: ratio of WKB transmissions with and without it
def image_factor(field):
    k_im = Q_E/(16*np.pi*2.13*C.epsilon_0)*100      # eV cm, optical permittivity
    root = np.sqrt(BARRIER**2 - 4*field*k_im)
    a, b = (BARRIER - root)/(2*field), (BARRIER + root)/(2*field)
    mid, amp = (a + b)/2, (b - a)/2

    def integrand(th):                              # x = mid + amp*sin(th)
        x = mid + amp*np.sin(th)
        return np.sqrt(field/x)*(amp*np.cos(th))**2
    action = quad(integrand, -np.pi/2, np.pi/2)[0]
    exponent = 2*np.sqrt(2*MASS*Q_E)/C.hbar/100*action
    return np.exp(wkb_field(BARRIER)/field - exponent)


image = [image_factor(F0), image_factor(F_END)]
assert abs(image[1]/image[0] - 1) < 0.1     # nearly a constant factor
thermal = [supply_current(f, 300)/supply_current(f, 0) for f in (F0, F_END)]
F_ANODE = F_END + FIELD_PER_SHEET*N_TRAP


def gate_drop(field, doping=1e20):
    return (EPS_OX*field)**2/(2*Q_E*11.7*C.epsilon_0/100*doping)


extra_drop = gate_drop(F_ANODE) - gate_drop(F0)
gate_factor = fn_current(F_END - extra_drop/D)/J_END
hole_shift = FIELD_PER_SHEET*1e11*(1 - BARRIER/F_END/D)
hole_factor = fn_current(F_END + hole_shift)/J_END

# ---- printed numbers
print(f"thickness {D*1e7:.1f} nm, oxide voltage {V_OX:.2f} V, F0 {F0/1e6:.2f} MV/cm")
print(f"barrier {BARRIER} eV, oxide mass {MASS/C.m_e:.2f} m0")
print(f"traps {N_TRAP:.1e} cm^-2, {X_LO*1e7:.0f}-{X_HI*1e7:.0f} nm, sigma {SIGMA:.0e} cm2")
print(f"FN A = {fn_prefactor(BARRIER):.4e} A/V2, B = {wkb_field(BARRIER)/1e6:.2f} MV/cm")
print("FN formula / supply integral at F0, F_end:", *[f"{r:.3f}" for r in supply_ratio])
print(f"q/eps * N_T = {FIELD_PER_SHEET*N_TRAP/1e6:.4f} MV/cm")
print(f"Delta F = {DELTA_F/1e6:.4f} MV/cm, final cathode field {F_END/1e6:.4f} MV/cm")
print(f"J0 = {J0:.4e} A/cm2, J_end = {J_END:.4e} A/cm2, ratio {J_END/J0:.5f}")
print(f"beta = {beta*1e6:.4f} cm/MV, beta*DeltaF = {beta*DELTA_F:.4f}")
print(f"q/sigma = {Q_E/SIGMA:.4e} C/cm2, tau = {tau:.2f} s")
print("t(s)  J(A/cm2)  Fc(MV/cm)  N(cm^-2)  Q(C/cm2)  J0/(1+t/tau)  -dlnJ/dlnt")
for t, j, f, n, fl, _ in main:
    sl = -np.log(exact(1.01*t)[0]/exact(t/1.01)[0])/(2*np.log(1.01))
    print(f"{t:.0f}  {j:.3e}  {f/1e6:.4f}  {n:.3e}  {fl:.3e}  {J0/(1+t/tau):.3e}  {sl:.3f}")
print(f"steps to 1e5 s (eta 0.02): {int(main[-1, 5])}")
print(f"largest relative current error of scheme: {scheme_error:.1e}")
print(f"error ratio on halving eta 0.1 -> 0.05: {order_ratio:.2f}")
print(f"large reservoir J/J0 at tau, 3 tau: {reservoir[0]:.4f}, {reservoir[1]:.4f}")
print(f"late rate measured {late_rate:.4e}, sigma*J_end/q {SIGMA*J_END/Q_E:.4e} 1/s")
print(f"half filling: {time_of_u(np.log(2)):.1f} s; without feedback "
      f"{np.log(2)*Q_E/(SIGMA*J0):.1f} s")
print(f"N at 300 s, frozen 50 s steps {frozen.sum():.3e}, true {exact(300)[1]:.3e} cm^-2")
print(f"tunnel exit: start {BARRIER/F0*1e7:.2f} nm, end {BARRIER/F_END*1e7:.2f} nm")
print("Neglected effects (emission: field at the trap used along the whole escape path)")
for depth in (3.5, 4.0, 4.5, 5.0):
    r = run([1e5], depth=depth)[0]
    print(f"trap depth {depth} eV: at 1e5 s filled {r[3]/N_TRAP:.4f}, J/J0 {r[1]/J0:.4f}")
print(f"discrete charge: field lowering mean {lowering.mean()/1e6:.3f}, "
      f"rms spread {lowering.std()/1e6:.3f} MV/cm")
print(f"discrete charge (local field uniform through barrier): final current times {discrete_factor:.2f}")
print(f"image force: Fermi-level transmission times {image[0]:.2f} at F0, {image[1]:.2f} at F_end")
print(f"300 K against 0 K: times {thermal[0]:.3f} at F0, {thermal[1]:.3f} at F_end")
print(f"growth of gate depletion after the start (1e20 cm^-3): {extra_drop:.3f} V more, J_end times {gate_factor:.3f}")
print(f"barrier lower by 0.1 eV: J0 times {fn_current(F0, BARRIER-0.1)/J0:.2f}")
print(f"1e11 cm^-2 holes at tunnel exit: J_end times {hole_factor:.3f}")
print(f"largest electron energy in oxide band: {V_OX-BARRIER:.2f} eV")
print(f"final anode field {F_ANODE/1e6:.3f} MV/cm")
print(f"first-electron trapping probability sigma*N_T = {SIGMA*N_TRAP:.1e}")
print("success")
```

Printed output:

```
thickness 14.0 nm, oxide voltage 11.20 V, F0 8.00 MV/cm
barrier 3.1 eV, oxide mass 0.42 m0
traps 4.0e+12 cm^-2, 5-9 nm, sigma 1e-16 cm2
FN A = 1.1839e-06 A/V2, B = 241.63 MV/cm
FN formula / supply integral at F0, F_end: 1.032 1.028
q/eps * N_T = 1.8559 MV/cm
Delta F = 0.9280 MV/cm, final cathode field 7.0720 MV/cm
J0 = 5.7858e-06 A/cm2, J_end = 8.5924e-08 A/cm2, ratio 0.01485
beta = 4.0254 cm/MV, beta*DeltaF = 3.7354
q/sigma = 1.6022e-03 C/cm2, tau = 74.13 s
t(s)  J(A/cm2)  Fc(MV/cm)  N(cm^-2)  Q(C/cm2)  J0/(1+t/tau)  -dlnJ/dlnt
1  5.709e-06  7.9967  1.432e+10  5.747e-06  5.709e-06  0.013
10  5.106e-06  7.9691  1.333e+11  5.430e-05  5.098e-06  0.116
30  4.163e-06  7.9190  3.490e+11  1.463e-04  4.119e-06  0.271
100  2.610e-06  7.8069  8.326e+11  3.739e-04  2.463e-06  0.505
300  1.366e-06  7.6563  1.481e+12  7.412e-04  1.146e-06  0.655
1000  6.003e-07  7.4731  2.271e+12  1.344e-03  3.993e-07  0.690
3000  2.883e-07  7.3167  2.945e+12  2.136e-03  1.395e-07  0.632
10000  1.462e-07  7.1775  3.545e+12  3.484e-03  4.258e-08  0.478
30000  9.787e-08  7.0976  3.890e+12  5.756e-03  1.426e-08  0.238
100000  8.616e-08  7.0726  3.998e+12  1.197e-02  4.286e-09  0.015
steps to 1e5 s (eta 0.02): 592
largest relative current error of scheme: 3.2e-05
error ratio on halving eta 0.1 -> 0.05: 3.90
large reservoir J/J0 at tau, 3 tau: 0.4944, 0.2409
late rate measured 5.4776e-05, sigma*J_end/q 5.3630e-05 1/s
half filling: 660.8 s; without feedback 191.9 s
N at 300 s, frozen 50 s steps 1.571e+12, true 1.481e+12 cm^-2
tunnel exit: start 3.88 nm, end 4.38 nm
Neglected effects (emission: field at the trap used along the whole escape path)
trap depth 3.5 eV: at 1e5 s filled 0.1126, J/J0 0.6419
trap depth 4.0 eV: at 1e5 s filled 0.7988, J/J0 0.0323
trap depth 4.5 eV: at 1e5 s filled 0.9990, J/J0 0.0149
trap depth 5.0 eV: at 1e5 s filled 0.9994, J/J0 0.0149
discrete charge: field lowering mean 0.923, rms spread 0.232 MV/cm
discrete charge (local field uniform through barrier): final current times 1.72
image force: Fermi-level transmission times 13.05 at F0, 13.56 at F_end
300 K against 0 K: times 1.288 at F0, 1.387 at F_end
growth of gate depletion after the start (1e20 cm^-3): 0.056 V more, J_end times 0.813
barrier lower by 0.1 eV: J0 times 4.40
1e11 cm^-2 holes at tunnel exit: J_end times 1.176
largest electron energy in oxide band: 8.10 eV
final anode field 8.928 MV/cm
first-electron trapping probability sigma*N_T = 4.0e-04
success
```
